# Axial temperature profile for uniform first-order deposition in a plug-flow tube: a numerical check

```python
# Result under test: in a hot-wall plug-flow tube with first-order deposition
# r = k(T) C, k = A exp(-E/RT), C = p x/(RT), the rate is uniform when
#   T(zeta) = -E / (R W_-1[-eps exp(-eps)/(1 - X zeta)]),
# zeta = z/L, eps = E/(R T0), X = s L k(T0) p/(R T0 F) = conversion.
# x: precursor mole fraction, F: total molar flow, s: depositing area per
# length, p: pressure, h: mass-transfer coefficient in series with k.
import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

E, A, T0 = 160e3, 5e7, 880.0
p, F, x0 = 50.0, 1e-3, 0.02
L, s, molar_volume = 0.8, 5.0, 12e-6
h_inlet, T_ceiling = 0.05, 920.0
eps = E / (R * T0)
grid = np.linspace(0.0, 1.0, 201)


def k_surface(T):
    return A * np.exp(-E / (R * T))


def rate(T, x, h=np.inf):
    k = k_surface(T)
    return k * p * x / (R * T) / (1 + k / h)


def T_uniform(zeta, X):
    arg = -eps * np.exp(-eps) / (1 - X * zeta)
    return -E / (R * lambertw(arg, -1).real)


def run_tube(T_of_zeta, flow=F, h_of_T=lambda T: np.inf):
    """Integrate the precursor balance for an imposed temperature profile."""
    def balance(zeta, y):
        T = T_of_zeta(zeta)
        return [-s * L * rate(T, x0 * y[0], h_of_T(T)) / (flow * x0)]
    sol = solve_ivp(balance, (0, 1), [1.0], t_eval=grid, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    x = x0 * sol.y[0]
    T = np.array([T_of_zeta(q) for q in grid])
    h = np.array([h_of_T(t) for t in T])
    return x, rate(T, x, h)


r0 = rate(T0, x0)
X = s * L * k_surface(T0) * p / (R * T0 * F)
X_limit = 1 - eps * np.exp(1 - eps)
assert eps > 1 and 0 < X < X_limit

# Imposed Lambert profile: the integrated balance must give a uniform rate.
x_u, r_u = run_tube(lambda q: T_uniform(q, X))
assert np.max(abs(r_u / r0 - 1)) < 1e-8
assert np.max(abs(x_u / x0 - (1 - X * grid))) < 1e-8


# Temperature found directly from the rate law and the precursor left over.
def T_search(zeta):
    x_left = x0 - s * L * zeta * r0 / F
    return brentq(lambda T: np.log(rate(T, x_left) / r0), 600, 1500,
                  xtol=1e-11, rtol=1e-14)


T_found = np.array([T_search(q) for q in grid])
assert np.max(abs(T_found - T_uniform(grid, X))) < 1e-7


# Slope of the profile and sensitivity of the rate, by finite differences.
def slope(zeta):
    T = T_uniform(zeta, X)
    return T * X / ((1 - X * zeta) * (E / (R * T) - 1))


for q in (0.0, 0.5, 1.0):
    numeric = (T_search(q + 1e-3) - T_search(q - 1e-3)) / 2e-3
    assert abs(numeric / slope(q) - 1) < 1e-4
assert np.all(np.diff(T_found, 2) > 0)
sensitivity = (eps - 1) / T0
numeric = np.log(rate(T0 + 0.01, x0) / rate(T0 - 0.01, x0)) / 0.02
assert abs(numeric / sensitivity - 1) < 1e-6

# Largest conversion: maximise the rate over temperature at fixed x.
best = minimize_scalar(lambda v: -np.log(rate(np.exp(v), x0)),
                       bounds=(np.log(1e3), np.log(1e6)), method="bounded",
                       options={"xatol": 1e-9})
remaining_min = r0 / np.exp(-best.fun)
assert abs(remaining_min / (eps * np.exp(1 - eps)) - 1) < 1e-6
assert abs(np.exp(best.x) / (E / R) - 1) < 1e-5
T_hot = -E / (R * lambertw(-eps * np.exp(-eps) / (1 - X), 0).real)
assert T_hot > E / R
assert abs(rate(T_hot, x0 * (1 - X)) / r0 - 1) < 1e-6

# Other temperature profiles.
x_iso, r_iso = run_tube(lambda q: T0)
assert np.max(abs(r_iso / r0 - np.exp(-X * grid))) < 1e-8
T_L = T_uniform(1.0, X)
x_ramp, r_ramp = run_tube(lambda q: T0 + (T_L - T0) * q)
assert r_ramp.max() > r0 and r_ramp[-1] < r0


def T_log(q):
    return 1 / (1 / T0 + R / E * np.log(1 - X * q))


x_log, r_log = run_tube(T_log)
assert T_log(1.0) < T_L and r_log[-1] < r0


# The logarithmic profile is exact for a rate constant per partial pressure.
def pressure_balance(q, y):
    return [-X * np.exp(E / R * (1 / T0 - 1 / T_log(q))) * y[0]]


sol = solve_ivp(pressure_balance, (0, 1), [1.0], t_eval=grid,
                method="DOP853", rtol=1e-11, atol=1e-13)
r_pressure = np.array([-pressure_balance(q, [y])[0] / X
                       for q, y in zip(grid, sol.y[0])])
assert np.max(abs(r_pressure - 1)) < 1e-8

# Temperature ceiling: allowed conversion and the flow that realises it.
X_ceiling = 1 - T_ceiling / T0 * np.exp(-E / R * (1 / T0 - 1 / T_ceiling))
F_ceiling = F * X / X_ceiling
x_c, r_c = run_tube(lambda q: T0 + (T_uniform(q, X_ceiling) - T0),
                    flow=F_ceiling)
assert abs(T_uniform(1.0, X_ceiling) - T_ceiling) < 1e-7
assert np.max(abs(r_c / r0 - 1)) < 1e-8
assert abs(1 - x_c[-1] / x0 - X_ceiling) < 1e-8

# Transport resistance in series, same temperature profile.
b = k_surface(T0) / h_inlet
x_h, r_h = run_tube(lambda q: T_uniform(q, X),
                    h_of_T=lambda T: h_inlet * T / T0)
assert np.max(abs(r_h * (1 + b) / r0 - 1)) < 1e-8
assert abs(1 - x_h[-1] / x0 - X / (1 + b)) < 1e-8
x_hc, r_hc = run_tube(lambda q: T_uniform(q, X), h_of_T=lambda T: h_inlet)
spread_hc = np.max(abs(r_hc / r_hc[0] - 1))
assert 1e-5 < spread_hc < 0.03

print(f"activation energy E = {E/1e3:.0f} kJ/mol")
print(f"prefactor A = {A:.1e} m/s")
print(f"inlet temperature T0 = {T0:.0f} K")
print(f"pressure p = {p:.0f} Pa")
print(f"total molar flow F = {F*1e3:.3f} mmol/s")
print(f"inlet mole fraction x0 = {x0:.3f}")
print(f"tube length L = {L:.2f} m")
print(f"depositing area per length s = {s:.1f} m")
print(f"film molar volume = {molar_volume*1e6:.1f} cm^3/mol")
print(f"eps = E/(R T0) = {eps:.4f}")
print(f"E/R = {E/R:.1f} K")
print(f"inlet rate constant k(T0) = {k_surface(T0):.6f} m/s")
print(f"inlet concentration = {p*x0/(R*T0)*1e6:.3f} umol/m^3")
print(f"uniform surface rate r = {r0*1e6:.4f} umol/(m^2 s)")
print(f"growth rate = {r0*molar_volume*1e9*60:.4f} nm/min")
print(f"conversion X = {X:.5f}")
print(f"lowest possible 1-X (theory) = {remaining_min:.3e}")
print(f"outlet temperature on hot branch = {T_hot:.2e} K")
print("profile: z [m], T [K], x, C [umol/m^3], k [m/s]")
for q in (0.0, 0.25, 0.5, 0.75, 1.0):
    T = T_uniform(q, X)
    x = x0 * (1 - X * q)
    print(f"  {q*L:.2f}  {T:.2f}  {x:.6f}  {p*x/(R*T)*1e6:.3f}"
          f"  {k_surface(T):.6f}")
print(f"outlet/inlet mole fraction = {1-X:.5f}")
print(f"outlet/inlet concentration = {(1-X)*T0/T_L:.5f}")
print(f"temperature rise = {T_L-T0:.2f} K")
print(f"inlet slope dT/dz = {slope(0.0)/L:.2f} K/m")
print(f"outlet slope dT/dz = {slope(1.0)/L:.2f} K/m")
print(f"rate change per kelvin at inlet = {100*sensitivity:.3f} %/K")
print(f"largest rate error, Lambert profile = {np.max(abs(r_u/r0-1)):.1e}")
print(f"isothermal: outlet/inlet rate = {r_iso[-1]/r0:.4f}")
print(f"isothermal: conversion = {1-x_iso[-1]/x0:.4f}")
print(f"straight ramp: largest rate/inlet rate = {r_ramp.max()/r0:.4f}")
print(f"straight ramp: position of maximum = {grid[r_ramp.argmax()]*L:.2f} m")
print(f"straight ramp: outlet/inlet rate = {r_ramp[-1]/r0:.4f}")
print(f"log profile: outlet temperature = {T_log(1.0):.2f} K")
print(f"log profile: outlet/inlet rate = {r_log[-1]/r0:.4f}")
print(f"ceiling temperature = {T_ceiling:.0f} K")
print(f"ceiling: conversion = {X_ceiling:.4f}")
print(f"ceiling: total molar flow = {F_ceiling*1e3:.4f} mmol/s")
print(f"transport: h(T0) = {h_inlet:.3f} m/s")
print(f"transport: b = k(T0)/h(T0) = {b:.4f}")
print(f"transport, h prop. to T: rate/r = {r_h[0]/r0:.4f}")
print(f"transport, h prop. to T: conversion = {1-x_h[-1]/x0:.4f}")
print(f"transport, constant h: largest deviation from inlet rate = "
      f"{100*spread_hc:.3f} %")
print("tests ok")
```

Printed output:

```
activation energy E = 160 kJ/mol
prefactor A = 5.0e+07 m/s
inlet temperature T0 = 880 K
pressure p = 50 Pa
total molar flow F = 1.000 mmol/s
inlet mole fraction x0 = 0.020
tube length L = 0.80 m
depositing area per length s = 5.0 m
film molar volume = 12.0 cm^3/mol
eps = E/(R T0) = 21.8677
E/R = 19243.6 K
inlet rate constant k(T0) = 0.015920 m/s
inlet concentration = 136.673 umol/m^3
uniform surface rate r = 2.1759 umol/(m^2 s)
growth rate = 1.5666 nm/min
conversion X = 0.43517
lowest possible 1-X (theory) = 1.893e-08
outlet temperature on hot branch = 1.56e+12 K
profile: z [m], T [K], x, C [umol/m^3], k [m/s]
  0.00  880.00  0.020000  136.673  0.015920
  0.20  884.88  0.017824  121.132  0.017963
  0.40  890.47  0.015648  105.677  0.020590
  0.60  896.99  0.013472  90.322  0.024090
  0.80  904.78  0.011297  75.082  0.028980
outlet/inlet mole fraction = 0.56483
outlet/inlet concentration = 0.54936
temperature rise = 24.78 K
inlet slope dT/dz = 22.94 K/m
outlet slope dT/dz = 42.99 K/m
rate change per kelvin at inlet = 2.371 %/K
largest rate error, Lambert profile = 1.5e-14
isothermal: outlet/inlet rate = 0.6472
isothermal: conversion = 0.3528
straight ramp: largest rate/inlet rate = 1.0380
straight ramp: position of maximum = 0.38 m
straight ramp: outlet/inlet rate = 0.9829
log profile: outlet temperature = 903.60 K
log profile: outlet/inlet rate = 0.9812
ceiling temperature = 920 K
ceiling: conversion = 0.5960
ceiling: total molar flow = 0.7302 mmol/s
transport: h(T0) = 0.050 m/s
transport: b = k(T0)/h(T0) = 0.3184
transport, h prop. to T: rate/r = 0.7585
transport, h prop. to T: conversion = 0.3301
transport, constant h: largest deviation from inlet rate = 0.835 %
tests ok
```
